# Equal-spin triplet pairs from rotated exchange axes in ferromagnetic bilayers: verification in Python

```python
"""Equal-spin triplet pairs made by turning the exchange axis between two layers.

Result under test: with pair amplitude F = (f_s + d.sigma) i sigma_y and exchange
Hamiltonian -h.sigma, the part of d perpendicular to the local field is not
dephased by exchange.  A first layer with its field at angle theta to that of the
second feeds this part; it then decays as exp(-q x), q = sqrt(2 omega/D).
Symbols: f_s singlet, d triplet vector, h half spin splitting, D diffusion constant,
omega > 0 Matsubara frequency, thickness = first-layer thickness.
The second field is along z, the first in the x-z plane.
Vectors are ordered (f_s, d_x, d_z).  Working units: nm, ps, meV.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import sqrtm, coshm, sinhm, expm
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

HBAR = const.hbar / const.e * 1e15          # meV ps
KB = const.k / const.e * 1e3                # meV / K
SX = np.array([[0, 1], [1, 0]], complex)
SZ = np.diag([1, -1]).astype(complex)
ISY = np.array([[0, 1], [-1, 0]], complex)


def lattice_pair_matrix(n1, n2, h, theta, omega):
    """Pair matrix from a Bogoliubov-de Gennes inversion, hopping 1, band centre."""
    source, first = 2, 5
    probe = first + n1 + n2 + 3
    n = probe + 3
    hop = np.diag(np.ones(n - 1), 1) + np.diag(np.ones(n - 1), -1)
    in1 = np.zeros(n)
    in2 = np.zeros(n)
    in1[first:first + n1] = 1
    in2[first + n1:first + n1 + n2] = 1
    axis1 = np.sin(theta) * SX + np.cos(theta) * SZ
    electron = (np.kron(hop, np.eye(2)) - h * np.kron(np.diag(in1), axis1)
                - h * np.kron(np.diag(in2), SZ))
    gap = 1e-4
    spot = np.zeros((n, n))
    spot[source, source] = gap
    pairing = np.kron(spot, ISY)
    full = np.block([[electron, pairing], [pairing.conj().T, -electron.conj()]])
    lead = 0.5j * (omega - np.sqrt(omega**2 + 4))
    ends = np.zeros(n, complex)
    ends[0] = ends[-1] = lead
    sigma = np.diag(np.tile(np.repeat(ends, 2), 2))
    green = np.linalg.inv(1j * omega * np.eye(4 * n) - full - sigma)
    block = green[2 * probe:2 * probe + 2, 2 * n + 2 * probe:2 * n + 2 * probe + 2]
    speed = 2.0
    damping = np.exp(-2 * omega * (probe - source) / speed)
    m = -block @ np.linalg.inv(ISY) * speed**2 / gap / damping
    return np.array([np.trace(m) / 2, np.trace(m @ SX) / 2, np.trace(m @ SZ) / 2])


def k_squared(h, theta, rate, diff, memory=np.inf):
    """Matrix of M'' = K^2 M; rate = 2 omega, memory = triplet memory length."""
    hx, hz = h / HBAR * np.sin(theta), h / HBAR * np.cos(theta)
    k2 = np.array([[rate, -2j * hx, -2j * hz],
                   [-2j * hx, rate, 0],
                   [-2j * hz, 0, rate]], complex) / diff
    return k2 + np.diag([0, 1, 1]) / memory**2


def diffusive_pair(depth, thickness, h1, h2, theta, rate, diff, memory=np.inf):
    """Matching formula, unit singlet and zero triplet amplitude at the superconductor."""
    k1 = sqrtm(k_squared(h1, theta, rate, diff, memory))
    k2 = sqrtm(k_squared(h2, 0.0, rate, diff, memory))
    transfer = coshm(k1 * thickness) + np.linalg.solve(k1, sinhm(k1 * thickness)) @ k2
    return expm(-k2 * depth) @ np.linalg.solve(transfer, np.array([1, 0, 0], complex))


def random_flights(depth, thickness, h, theta, rate, diff, mfp, n, seed):
    """Average of ordered spin rotations over isotropic-scattering paths.

    Paths run from the observation point back to x = 0; pair damping at
    'rate' is played as random death.  Returns the mean and standard errors.
    """
    rng = np.random.default_rng(seed)
    speed, w = 3 * diff / mfp, h / HBAR
    x = np.full(n, thickness + depth, float)
    a, b = np.ones(n, complex), np.zeros(n, complex)   # first row of SU(2) product
    life = rng.exponential(1 / rate, n)
    total, squares = np.zeros(3), np.zeros(3)
    while x.size:
        length = rng.exponential(mfp, x.size)
        end = x + rng.uniform(-1, 1, x.size) * length
        hit = end < 0
        part = np.ones(x.size)
        part[hit] = x[hit] / (x[hit] - end[hit])
        end = np.maximum(end, 0)
        time = length * part / speed
        inner = np.abs(np.minimum(end, thickness) - np.minimum(x, thickness))
        t1 = time * inner / np.maximum(np.abs(end - x), 1e-300)
        t2 = time - t1
        outside = x >= thickness
        turn = np.exp(1j * w * t2 * outside)
        a, b = a * turn, b * turn.conj()
        c, s = np.cos(w * t1), 1j * np.sin(w * t1)
        sz, sx = s * np.cos(theta), s * np.sin(theta)
        a, b = a * (c + sz) + b * sx, a * sx + b * (c - sz)
        turn = np.exp(1j * w * t2 * ~outside)
        a, b = a * turn, b * turn.conj()
        life = life - time
        done = hit & (life > 0)
        diag = a[done]**2 + b[done]**2
        sample = np.array([diag.real, 2 * (b[done] * a[done].conj()).imag, diag.imag])
        total += sample.sum(axis=1)
        squares += (sample**2).sum(axis=1)
        keep = ~hit & (life > 0)
        x, a, b, life = end[keep], a[keep], b[keep], life[keep]
    mean = total / n
    error = np.sqrt((squares / n - mean**2) / n)
    return mean * np.array([1, 1j, 1j]), error


# --- Path law against the lattice inversion, two lengths of the second layer
theta_t, h_t, n1_t = np.radians(65), 0.02, 40
lattice_perp = []
lattice_error = 0.0
for n2_t in (60, 137):
    got = lattice_pair_matrix(n1_t, n2_t, h_t, theta_t, 0.001)
    p1, p2 = h_t * n1_t, h_t * n2_t          # twice field times transit time, speed 2
    want = np.array([
        np.cos(p1) * np.cos(p2) - np.cos(theta_t) * np.sin(p1) * np.sin(p2),
        1j * np.sin(theta_t) * np.sin(p1),
        1j * (np.cos(p1) * np.sin(p2) + np.cos(theta_t) * np.sin(p1) * np.cos(p2))])
    lattice_error = max(lattice_error, np.max(np.abs(got - want)))
    lattice_perp.append(abs(got[1]))
# interface reflection, absent from the path law, is of order h/4 in amplitude
assert lattice_error < 5e-3, lattice_error
assert abs(lattice_perp[0] - lattice_perp[1]) < 5e-3

# --- Spin states: rotate both electrons explicitly
half = theta_t / 2
spinor = np.array([[np.cos(half), -np.sin(half)], [np.sin(half), np.cos(half)]])
both = np.kron(spinor, spinor)
triplet0 = np.array([0, 1, 1, 0]) / np.sqrt(2)
singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)
turned = both @ triplet0
assert abs(triplet0 @ turned - np.cos(theta_t)) < 1e-12
assert abs(turned[0] + np.sin(theta_t) / np.sqrt(2)) < 1e-12
assert abs(turned[3] - np.sin(theta_t) / np.sqrt(2)) < 1e-12
assert np.allclose(both @ singlet, singlet, atol=1e-12)

# --- Example inputs: rough values in the copper-nickel / niobium regime
h = 30.0                    # meV
diff_cm2 = 5.0              # cm^2/s
diff = diff_cm2 * 100       # nm^2/ps
temperature = 4.2           # K
thickness = 3.0             # nm
depth = 20.0                # nm
fermi_speed = 1.0e6         # m/s
right = np.pi / 2
rate = 2 * np.pi * KB * temperature / HBAR
short_range = np.sqrt(HBAR * diff / h)
long_range = np.sqrt(diff / rate)
mfp = 3 * diff / (fermi_speed * 1e-3)

# --- Matching formula against finite differences, unequal fields, oblique angle
step, box = 0.02, 120.0
nodes = int(round(box / step)) - 1
pos = step * np.arange(1, nodes + 1)
weight = np.where(pos < thickness - step / 2, 1.0, 0.0)
weight[np.abs(pos - thickness) < step / 2] = 0.5
second = diags([1, -2, 1], [-1, 0, 1], shape=(nodes, nodes)) / step**2
operator = (kron(second, identity(3))
            - kron(diags(weight), k_squared(h, theta_t, rate, diff))
            - kron(diags(1 - weight), k_squared(1.5 * h, 0.0, rate, diff))).tocsc()
rhs = np.zeros(3 * nodes, complex)
rhs[0] = -1 / step**2
grid = spsolve(operator, rhs).reshape(nodes, 3)
grid_error = 0.0
for z in (0.0, 5.0, 20.0):
    index = int(round((thickness + z) / step)) - 1
    ref = diffusive_pair(z, thickness, h, 1.5 * h, theta_t, rate, diff)
    grid_error = max(grid_error, np.linalg.norm(grid[index] - ref) / np.linalg.norm(ref))
assert grid_error < 5e-4, grid_error
i10 = int(round((thickness + 10) / step)) - 1
i20 = int(round((thickness + 20) / step)) - 1
grid_range = 10 / np.log(abs(grid[i10, 1] / grid[i20, 1]))
assert abs(grid_range / long_range - 1) < 1e-3

# --- Thin-layer limit of the conversion
thin = 0.003 * short_range
thin_ratio = (diffusive_pair(0, thin, h, h, theta_t, rate, diff)[1]
              / (1j * np.sin(theta_t) * (thin / short_range)**2))
assert abs(thin_ratio - 1) < 0.02, thin_ratio

# --- Diffusion equation against random flights, short free path, 20 K
# The diffusive solution takes its boundary value 0.7104 free paths outside.
rate_hot = 2 * np.pi * KB * 20 / HBAR
short_mfp = 0.4
flight, flight_err = random_flights(3.0, thickness, h, theta_t, rate_hot, diff,
                                    short_mfp, 30000, 11)
smooth = diffusive_pair(3.0, thickness + 0.7104 * short_mfp, h, h, theta_t,
                        rate_hot, diff)
flight_gap = np.abs(flight - smooth)
# four and a half standard errors plus second-order free-path terms
assert np.all(flight_gap < 4.5 * flight_err + 0.003), (flight, smooth, flight_err)

# --- Worked example
print("TESTS")
print(f"lattice vs path law, largest error: {lattice_error:.1e}")
print(f"perpendicular part, 60 sites: {lattice_perp[0]:.4f}")
print(f"perpendicular part, 137 sites: {lattice_perp[1]:.4f}")
print(f"grid vs matching, relative error: {grid_error:.1e}")
print(f"thin-layer ratio, real part: {thin_ratio.real:.4f}")
print(f"flights, |d_perp|: {abs(flight[1]):.4f} +- {flight_err[1]:.4f}")
print(f"diffusion, |d_perp|: {abs(smooth[1]):.4f}")
print("INPUTS (rough)")
print(f"exchange energy h: {h:.0f} meV")
print(f"diffusion constant: {diff_cm2:.0f} cm2/s")
print(f"temperature: {temperature:.1f} K")
print(f"first-layer thickness: {thickness:.1f} nm")
print(f"depth in second layer: {depth:.0f} nm")
print(f"Fermi speed: {fermi_speed:.1e} m/s")
print("RESULTS (unit singlet, zero triplet amplitude at contact)")
print(f"pair damping energy 2 pi k T: {rate * HBAR:.3f} meV")
print(f"short range sqrt(D/h): {short_range:.2f} nm")
print(f"long range: {long_range:.2f} nm = {10 * long_range:.1f} angstrom")
for degrees in (30, 60, 90):
    value = diffusive_pair(0, thickness, h, h, np.radians(degrees), rate, diff)
    print(f"|d_perp| at interface, {degrees} deg: {abs(value[1]):.4f}")
print(f"thin formula at 90 deg: {(thickness / short_range)**2:.4f}")
scan = np.arange(0.5, 15.01, 0.1)
made = [abs(diffusive_pair(0, t, h, h, right, rate, diff)[1]) for t in scan]
best = int(np.argmax(made))
assert 0 < best < len(scan) - 1
print(f"best first-layer thickness: {scan[best]:.1f} nm")
print(f"|d_perp| at interface there: {made[best]:.4f}")
deep = diffusive_pair(depth, thickness, h, h, right, rate, diff)
equal_spin = abs(deep[1])
dephased = np.hypot(abs(deep[0]), abs(deep[2]))
parallel = np.linalg.norm(diffusive_pair(depth, thickness, h, h, 0, rate, diff))
print(f"equal-spin part at depth, 90 deg: {equal_spin:.5f}")
print(f"other parts at depth, 90 deg: {dephased:.5f}")
print(f"ratio of the two: {equal_spin / dephased:.1f}")
print(f"all parts at depth, 0 deg: {parallel:.5f}")

# --- Sizes of neglected effects
print("NEGLECTED EFFECTS")
for memory in (10.0, 5.0):
    lossy = diffusive_pair(depth, thickness, h, h, right, rate, diff, memory)
    rest = np.hypot(abs(lossy[0]), abs(lossy[2]))
    print(f"memory {memory:.0f} nm: equal-spin part {abs(lossy[1]):.5f}")
    print(f"memory {memory:.0f} nm: other parts {rest:.5f}")
real, real_err = random_flights(10.0, thickness, h, right, rate, diff, mfp, 60000, 5)
plain = diffusive_pair(10.0, thickness, h, h, right, rate, diff)
print(f"mean free path: {mfp:.2f} nm")
print(f"2 h tau / hbar: {2 * h / HBAR * mfp / (fermi_speed * 1e-3):.3f}")
print(f"10 nm deep, diffusion: {abs(plain[1]):.4f}")
print(f"10 nm deep, flights: {abs(real[1]):.4f} +- {real_err[1]:.4f}")
following = diffusive_pair(depth, thickness, h, h, right, 3 * rate, diff)
print(f"next frequency / lowest, at depth: {abs(following[1]) / equal_spin:.3f}")
field = 0.1                                                  # tesla, rough
wave = 2 * const.e * field / const.hbar * 1e-18              # nm^-2
orbital = diff * wave**2 * (thickness + depth)**2 / 12
# This takes the vector potential as zero mid-stack, as for layers on their own.
# A thick superconductor with 50 nm penetration depth moves the zero into itself,
# and the ratio is then about 0.05.
print(f"orbital damping / thermal, layers without superconductor, {field:.1f} T: {orbital / rate:.1e}")
fermi_energy = 0.5 * const.m_e * fermi_speed**2 / const.e * 1e3
print(f"h / Fermi energy: {h / fermi_energy:.4f}")
gap_nb = 1.4                                                 # meV, rough
omega_energy = rate * HBAR / 2
contact = gap_nb / np.hypot(gap_nb, omega_energy)
print(f"rough niobium gap: {gap_nb:.1f} meV")
print(f"f at transparent contact: {contact:.3f}")
print(f"normal part g there (linear: 1): {np.sqrt(1 - contact**2):.3f}")
print("finished without a failed check")
```

Printed output:

```
TESTS
lattice vs path law, largest error: 8.3e-05
perpendicular part, 60 sites: 0.6501
perpendicular part, 137 sites: 0.6502
grid vs matching, relative error: 2.1e-05
thin-layer ratio, real part: 0.9971
flights, |d_perp|: 0.1261 +- 0.0013
diffusion, |d_perp|: 0.1278
INPUTS (rough)
exchange energy h: 30 meV
diffusion constant: 5 cm2/s
temperature: 4.2 K
first-layer thickness: 3.0 nm
depth in second layer: 20 nm
Fermi speed: 1.0e+06 m/s
RESULTS (unit singlet, zero triplet amplitude at contact)
pair damping energy 2 pi k T: 2.274 meV
short range sqrt(D/h): 3.31 nm
long range: 12.03 nm = 120.3 angstrom
|d_perp| at interface, 30 deg: 0.1493
|d_perp| at interface, 60 deg: 0.2654
|d_perp| at interface, 90 deg: 0.3246
thin formula at 90 deg: 0.8204
best first-layer thickness: 4.1 nm
|d_perp| at interface there: 0.3751
equal-spin part at depth, 90 deg: 0.06156
other parts at depth, 90 deg: 0.00074
ratio of the two: 82.7
all parts at depth, 0 deg: 0.00084
NEGLECTED EFFECTS
memory 10 nm: equal-spin part 0.02153
memory 10 nm: other parts 0.00070
memory 5 nm: equal-spin part 0.00313
memory 5 nm: other parts 0.00055
mean free path: 1.50 nm
2 h tau / hbar: 0.137
10 nm deep, diffusion: 0.1414
10 nm deep, flights: 0.1594 +- 0.0013
next frequency / lowest, at depth: 0.248
orbital damping / thermal, layers without superconductor, 0.1 T: 5.9e-04
h / Fermi energy: 0.0106
rough niobium gap: 1.4 meV
f at transparent contact: 0.776
normal part g there (linear: 1): 0.630
finished without a failed check
```
